# Insulator Capacitance of a Cylindrical Gate-All-Around Transistor and Its Planar Equivalent

## A gate wrapped around a wire

In a gate-all-around transistor, the current flows along a thin semiconductor wire. An insulating shell covers the wire and a metal gate covers the shell. A positive gate voltage draws electrons into the wire. For a flat channel under an insulator of thickness $t$ and permittivity $\varepsilon$, the insulator capacitance per area is $\varepsilon/t$. Around a wire this cannot be right as it stands, because the gate surface is larger than the channel surface and the field lines converge towards the wire. How much charge does a given insulator voltage hold, and how thick would a flat insulator have to be to do equally well?

Let the channel have radius $R$, so that the insulator fills $R<r<R+t$, where $r$ is the distance from the axis. The wire is straight, the gate is coaxial with it, and the length is large enough for the field to be independent of position along the axis. The insulator is linear, has uniform permittivity and contains no charge.

Let $\phi$ be the electrostatic potential and define
$$
V_{\rm ins}=\phi(R+t)-\phi(R),
$$
which is positive when the gate attracts electrons. The channel charge per length is then negative; call it $-\lambda$, with $\lambda>0$. The insulator capacitance per length is $C'=\lambda/V_{\rm ins}$. Since $V_{\rm ins}$ ends at the channel surface, any potential difference inside the semiconductor is excluded from $C'$.

## First derivation: flux through cylinders

Suppose that the channel charge is circularly symmetric and lies within $r\le R$. It may be spread through the wire in any symmetric way. By symmetry, the field in the insulator is radial and depends on $r$ alone.

Take a coaxial cylinder of radius $r$ and length $L$ inside the insulator. Its curved surface has area $2\pi rL$, and no flux passes through its flat ends. The enclosed charge is $-\lambda L$, so Gauss's law reads
$$
\varepsilon E_r\,2\pi rL=-\lambda L,
\qquad
E_r(r)=-\frac{\lambda}{2\pi\varepsilon r}.
$$
The minus sign means that the field points inward, from the positive gate to the electrons. Since $E_r=-d\phi/dr$,
$$
V_{\rm ins}=-\int_R^{R+t}E_r\,dr
=\frac{\lambda}{2\pi\varepsilon}\int_R^{R+t}\frac{dr}{r}
=\frac{\lambda}{2\pi\varepsilon}\ln\frac{R+t}{R}.
$$
Dividing $\lambda$ by this voltage gives
$$
\boxed{C'=\frac{2\pi\varepsilon}{\ln(1+t/R)}}.
$$

A length $L$ of channel has surface area $2\pi RL$. The capacitance per channel surface area is therefore
$$
\frac{C'}{2\pi R}=\frac{\varepsilon}{R\ln(1+t/R)}.
$$
A planar insulator of the same permittivity and thickness $t_{\rm eq}$ has $\varepsilon/t_{\rm eq}$. Equating the two gives
$$
\boxed{t_{\rm eq}=R\ln\left(1+\frac tR\right)}.
$$

The choice of reference area matters. Referred to the gate surface $2\pi(R+t)L$, the same $C'$ would give the thickness $(R+t)\ln(1+t/R)$. The channel surface is used here because the comparison is between equal areas of channel, one wrapped and one flat.

The integral form
$$
t_{\rm eq}=\int_R^{R+t}\frac{R}{r}\,dr
$$
shows why the wrapped insulator acts as a thinner one. Every shell carries the same flux, but an outer shell spreads it over a larger area. Its field is weaker by the factor $R/r$, and it adds correspondingly less voltage.

## Second derivation: unrolling the insulator

The second route starts from different information: the channel surface and the gate are each at one potential. Nothing is assumed about the direction of the field.

In the charge-free insulator the potential obeys Laplace's equation. With angle $\theta$ around the wire,
$$
\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial\phi}{\partial r}\right)
+\frac1{r^2}\frac{\partial^2\phi}{\partial\theta^2}=0.
$$
Multiplication by $r^2$ gives
$$
\left(r\frac{\partial}{\partial r}\right)^2\phi
+\frac{\partial^2\phi}{\partial\theta^2}=0.
$$
Now introduce two lengths,
$$
s=R\ln\frac rR,\qquad y=R\theta.
$$
Because $ds/dr=R/r$, the chain rule gives $r\,\partial/\partial r=R\,\partial/\partial s$. Likewise $\partial/\partial\theta=R\,\partial/\partial y$. Substituting both and dividing by $R^2$,
$$
\frac{\partial^2\phi}{\partial s^2}+\frac{\partial^2\phi}{\partial y^2}=0.
$$
This is Laplace's equation in ordinary flat coordinates. The channel surface $r=R$ has become the line $s=0$, and the gate has become
$$
s=R\ln\frac{R+t}{R}=t_{\rm eq}.
$$
The coordinate $y$ runs over the channel perimeter $2\pi R$, and its two ends are the same place on the wire. The ring has been unrolled into a strip of width $t_{\rm eq}$ whose only edges are the two electrodes.

One solution with the required boundary values is
$$
\phi_0=\phi(R)+V_{\rm ins}\frac{s}{t_{\rm eq}}.
$$
To see that there is no other, let $\eta$ be the difference between any solution and $\phi_0$. It satisfies Laplace's equation, vanishes on both electrodes and is periodic in $y$. With $\nabla$ taken in the coordinates $(s,y)$,
$$
\int|\nabla\eta|^2\,ds\,dy
=\int\nabla\cdot(\eta\nabla\eta)\,ds\,dy-\int\eta\nabla^2\eta\,ds\,dy=0.
$$
The first term on the right is a boundary integral. It vanishes because $\eta=0$ on the electrodes and the contributions from the two ends in $y$ cancel. The second vanishes because $\nabla^2\eta=0$. Hence $\eta$ is constant, and its boundary value makes it zero. The field is radial as a result, not as an assumption.

It remains to find the charge. The inward flux per length through an angle $d\theta$ is
$$
\varepsilon\frac{\partial\phi}{\partial r}\,r\,d\theta
=\varepsilon\left(R\frac{\partial\phi}{\partial s}\right)\frac{dy}{R}
=\varepsilon\frac{\partial\phi}{\partial s}\,dy .
$$
Unrolling therefore preserves flux. By Gauss's law, the total inward flux equals $\lambda$:
$$
\lambda=\int_0^{2\pi R}\varepsilon\frac{V_{\rm ins}}{t_{\rm eq}}\,dy
=\frac{2\pi R\,\varepsilon}{t_{\rm eq}}V_{\rm ins}
=\frac{2\pi\varepsilon}{\ln(1+t/R)}V_{\rm ins}.
$$
This is the earlier result. Here the equivalent thickness is the actual width of the unrolled strip, and the plate area is the channel surface.

## What each derivation assumes

The first derivation assumes symmetric charge and deduces that the two surfaces are equipotentials. The second assumes equipotential surfaces and deduces a symmetric field. Both need coaxial circles, a long device and a charge-free insulator.

The first extends easily to layers. If the permittivity is $\varepsilon_i$ between radii $r_i$ and $r_{i+1}$, the flux is unchanged from layer to layer, and the voltages add:
$$
\frac1{C'}=\frac{V_{\rm ins}}{\lambda}
=\frac1{2\pi}\sum_i\frac{1}{\varepsilon_i}\ln\frac{r_{i+1}}{r_i}.
$$
For a given thickness and permittivity, a layer placed closer to the wire adds more to $1/C'$, since $1/r$ is larger there.

The second extends to a channel whose surface potential varies around the wire. Average Laplace's equation over $y$. The term $\partial^2\phi/\partial y^2$ integrates to zero by periodicity, so the averaged potential $\bar\phi$ obeys $d^2\bar\phi/ds^2=0$. Its slope is constant, and the total flux gives
$$
\lambda=C'\left[\phi(R+t)-\bar\phi(R)\right].
$$
Thus $C'$ still relates the total charge to the voltage if the surface potential is replaced by its average around the circle. The local charge need not be uniform.

## Limits and the price in field

Write $x=t/R$. For $x<1$, the series $\ln(1+x)=x-x^2/2+x^3/3-\cdots$ gives
$$
t_{\rm eq}=t-\frac{t^2}{2R}+\frac{t^3}{3R^2}-\cdots .
$$
For a wire much thicker than its insulator, $t_{\rm eq}\to t$ and the planar result returns. For every $x>0$, $\ln(1+x)<x$, so $t_{\rm eq}<t$.

At fixed $t$, a thinner wire has a smaller equivalent thickness. Indeed,
$$
\frac{dt_{\rm eq}}{dR}=\ln(1+x)-\frac{x}{1+x}.
$$
The right side is zero at $x=0$, and its derivative with respect to $x$ is
$$
\frac1{1+x}-\frac1{(1+x)^2}=\frac{x}{(1+x)^2}>0.
$$
It is therefore positive for $x>0$. At the same time $C'$ falls as $R$ falls, because $\ln(1+t/R)$ grows. Thinning the wire raises the insulator capacitance per surface area but lowers the insulator capacitance per length. The capacitance seen by the gate also depends on the response of the channel, treated below, and need not rise per surface area when the wire is thinned.

The insulator field is strongest at the channel surface. Eliminating $\lambda$ from Gauss's law,
$$
|E(R)|=\frac{\lambda}{2\pi\varepsilon R}
=\frac{C'V_{\rm ins}}{2\pi\varepsilon R}
=\frac{V_{\rm ins}}{t_{\rm eq}}.
$$
At fixed $V_{\rm ins}$ and $t$, the peak field exceeds the planar field $V_{\rm ins}/t$ by the same factor $t/t_{\rm eq}$ as the capacitance per area. At fixed charge per channel area, by contrast, the peak field equals the planar one; the wire needs less voltage to reach it.

## A GaAs wire in alumina

Take $R=10$ nm, $t=5$ nm and $V_{\rm ins}=0.10$ V, with a rough relative permittivity of 9 for alumina. Extra digits are kept below so that the arithmetic can be followed; the rough material values do not support them as predictions for a device. Then $\ln(1+5/10)=0.4055$ and
$$
C'=\frac{2\pi\times9\times8.854\times10^{-12}}{0.4055}\ \frac{\rm F}{\rm m}
=1.235\times10^{-9}\ \frac{\rm F}{\rm m},
$$
or $1.235$ fF/µm. Division by the perimeter $2\pi R=6.283\times10^{-8}$ m gives $1.97$ µF/cm². A flat insulator of the same thickness gives $1.59$ µF/cm², so wrapping gains 23% relative to the flat value. The equivalent thickness is
$$
t_{\rm eq}=10\ {\rm nm}\times0.4055=4.05\ {\rm nm}.
$$
The series gives $5-1.25=3.75$ nm with two terms and $4.17$ nm with three, so curvature is no small correction here.

The charge is $\lambda=C'V_{\rm ins}=1.235\times10^{-10}$ C/m. Divided by the elementary charge $q$, this is $0.77$ electrons per nm, or $1.2\times10^{12}$ per cm² of channel surface. The insulator field is $0.10\ {\rm V}/4.05\ {\rm nm}=0.25$ MV/cm at the channel and $0.16$ MV/cm at the gate.

Other radii with the same insulator give:

| $R$ (nm) | $C'$ (fF/µm) | $t_{\rm eq}$ (nm) |
|---:|---:|---:|
| 5 | 0.722 | 3.47 |
| 10 | 1.235 | 4.05 |
| 20 | 2.244 | 4.46 |
| 40 | 4.251 | 4.71 |

These entries come from a two-dimensional numerical solution of Laplace's equation between circular electrodes, with no radial field assumed. As a test, they were compared with the two boxed formulas and agreed to within one part in a million.

## From insulator capacitance to gate capacitance

The gate must also pay for changes inside the channel. Let $\mu_s$ be the channel Fermi level measured from the conduction-band edge at the channel surface. Going from the channel Fermi level down to the band edge changes the electron energy by $-\mu_s$; crossing the insulator changes it by $-qV_{\rm ins}$. A constant set by the materials then leads to the gate Fermi level, which lies $qV_g$ below the channel's. Hence
$$
V_g=V_{\rm ins}+\frac{\mu_s}{q}+\text{constant}.
$$
Let $n$ be the number of electrons per length, so $\lambda=qn$. Differentiating with respect to $\lambda$,
$$
\frac1{C_g}=\frac{dV_g}{d\lambda}=\frac1{C'}+\frac1{C_{\rm ch}},
\qquad
C_{\rm ch}=q^2\frac{dn}{d\mu_s}.
$$
The channel response acts in series with the insulator.

For the example, $C_{\rm ch}$ was computed from the electron subbands and their electrostatic field, made mutually consistent at 300 K. The model uses a rough GaAs mass of 0.067 electron masses, a relative permittivity of 13 and a hard wall at the surface. It includes degeneracy, but omits exchange, correlation, image forces and penetration into the insulator. It gives $\mu_s=0.21$ eV and $C_{\rm ch}=0.881$ fF/µm, so
$$
C_g=\frac{1.235\times0.881}{1.235+0.881}\ \frac{\rm fF}{\mu{\rm m}}
=0.514\ \frac{\rm fF}{\mu{\rm m}}.
$$
A separate calculation fixed the gate voltage 10 mV below and above the operating point and took the slope of the charge. It also gave $0.514$ fF/µm.

The gate capacitance is thus only 42% of the insulator capacitance: in this model the channel, not the insulator, is the larger obstacle. The mean electron depth is 4.4 nm. Uniform filling of the wire would give $R-2R/3=3.3$ nm, so the electrons lie deeper than that, as is plausible when a hard wall makes their wavefunctions vanish at the surface. This depth does not invalidate $C'$, which counts symmetric charge wherever it lies within the wire. It belongs to $C_{\rm ch}$.

## The model beside a real device

Round GaAs wires with alumina insulators belong to research devices; the geometry here is a plausible choice for that class, not a measured device. Flat silicon sheets are a different geometry, to which the circular formula does not apply. In the GaAs case, it would be a serious error to take $C'$ for the whole gate capacitance: finite channel response lowers 1.235 to 0.514 fF/µm in the model. Interface traps can take a further part of the charge. A rough density of $5\times10^{12}$ per cm² and eV, assumed uniform in energy, gives a trap capacitance of 0.503 fF/µm. If the traps follow the gate signal, they act in parallel with the channel, since both respond to the surface potential. The total becomes
$$
\frac{1.235(0.881+0.503)}{1.235+0.881+0.503}=0.653\ {\rm fF/\mu m}.
$$
Traps take $0.503/1.384=36\%$ of the added charge. The mobile part is $0.636\times0.653=0.415$ fF/µm, about 19% below the trap-free value at the same electron number. The voltages are not the same, because filled traps also hold static charge that the insulator must support. If they were neutral with the Fermi level at midgap, about 0.7 eV below the band edge, filling them up to $\mu_s$ would store about $5\times10^{12}\times0.9\approx4.6\times10^{12}$ electrons per cm², nearly four times the channel charge, and $V_{\rm ins}$ would be near 0.5 V rather than 0.10 V. A uniform trap density is an idealisation; at real GaAs–oxide interfaces it varies strongly with energy and can make accumulation hard to reach.

The channel model has its own uncertainty. GaAs has further conduction-band minima, the L valleys, roughly 0.29 eV above the lowest one. With the Fermi level held at its computed value, an estimate that takes a rough combined density-of-states mass of 0.56 electron masses, ignores their confinement and uses the lowest band-edge energy throughout the wire puts their population at up to 19% of the electron number. This is a generous upper bound: the band edge rises from the surface towards the axis, and confinement raises the L levels further, so the true share is smaller. The bound does not fix their effect on $C_{\rm ch}$; that would need a channel calculation with these valleys included. The band is also not parabolic. Raising the mass to 0.078, a rough allowance for this, increases $C_g$ by about 5% at fixed electron number.

Breakdown limits the useful voltage. If it is set by the peak field, with a rough limit of 8 MV/cm, the wire can take $8\ {\rm MV/cm}\times4.05\ {\rm nm}=3.2$ V across its insulator, against 4.0 V for a flat layer of the same thickness. The example is far below either value. Tunnelling is also negligible for an ideal insulator. Take a rough barrier of 3 eV above the GaAs band edge and a tunnelling mass of 0.3 electron masses. An electron at the Fermi level sees this barrier lowered by $\mu_s=0.21$ eV and, across the insulator, by up to a further 0.10 eV; its transmission is about $e^{-46}$. Even $10^{14}$ escape attempts per second for each electron give a current density of order $10^{-13}$ A/cm². Leakage through defects is not included.

A small displacement of the wire has only a small effect on the capacitance. If the wire is displaced by $d=1$ nm while both radii stay fixed, the numerical solution gives a capacitance 2.0% larger. A thin-gap estimate explains the size. The local gap is about $t-d\cos\theta$, and
$$
\frac1{t-d\cos\theta}\approx\frac1t\left(1+\frac dt\cos\theta+\frac{d^2}{t^2}\cos^2\theta\right).
$$
Around the circle, $\cos\theta$ averages to zero and $\cos^2\theta$ to one half. The relative gain is $d^2/(2t^2)=1/50=2\%$: the narrow side gains more than the wide side loses.

Finally, the gate has ends. Between equipotential surfaces, a disturbance entering the insulator from an end dies away along the axis. In a flat gap its slowest part varies as $\sin(\pi u/t)\,e^{-\pi z/t}$, where $u$ is the distance across the gap and $z$ the distance from the end; this satisfies Laplace's equation and vanishes on both surfaces. The decay length is $t/\pi=1.6$ nm, and the cylindrical calculation gives the same value at this precision. Two such lengths make up 6% of a 50 nm gate. For the GaAs wire this is only a lower limit on the extent of the end regions. Its electrons screen too weakly to hold the channel surface at one potential near the ends, so a disturbance from the source or drain also passes through the semiconductor and reaches further along the wire. Fringe fields outside the gate depend on the surroundings. None of these end effects is contained in $C'$. The numerical output below lists the inputs and results of the example.

## Numbers as computed

```
INPUTS (material values are rough)
channel radius: 10.0 nm
insulator thickness: 5.0 nm
gate length: 50.0 nm
insulator voltage: 0.10 V
temperature: 300 K
relative permittivity, alumina: 9.0
relative permittivity, GaAs: 13.0
GaAs electron mass: 0.067 electron masses
INSULATOR RESULT
ln(1 + t/R): 0.4055
capacitance per length: 1.2349 fF/um
capacitance per channel area: 1.9653 uF/cm2
same thickness, planar: 1.5938 uF/cm2
gain over that planar value: 23.32 %
equivalent planar thickness: 4.0547 nm
thickness referred to gate area: 6.0820 nm
electrons per length: 0.7707 1/nm
electrons per channel area: 1.227e+12 1/cm2
field at channel surface: 0.2466 MV/cm
field at gate: 0.1644 MV/cm
OTHER RADII, SAME INSULATOR (from 2D solution)
R = 5 nm: C = 0.7223 fF/um, t_eq = 3.4657 nm
R = 10 nm: C = 1.2349 fF/um, t_eq = 4.0547 nm
R = 20 nm: C = 2.2438 fF/um, t_eq = 4.4629 nm
R = 40 nm: C = 4.2510 fF/um, t_eq = 4.7113 nm
CHANNEL RESPONSE
Fermi level above surface band edge: 0.2099 eV
mean electron depth: 4.361 nm
channel capacitance: 0.881 fF/um
gate capacitance, series law: 0.514 fF/um
gate capacitance, fixed voltage: 0.514 fF/um
gate / insulator capacitance: 0.416
OTHER OMITTED EFFECTS (rough sizes)
nonparabolicity coefficient: 0.6 1/eV
raised mass: 0.0780 electron masses
resulting gate capacitance change: 4.9 %
L-valley energy: 0.29 eV
L-valley DOS mass: 0.56 electron masses
L-valley electron fraction, upper estimate: 19 %
interface trap density: 5.0e+12 1/(cm2 eV)
trap capacitance: 0.503 fF/um
trap share of added charge: 36 %
breakdown field: 8.0 MV/cm
insulator voltage at that peak field: 3.24 V
tunnel barrier: 3.0 eV
tunnel mass: 0.3 electron masses
tunnel exponent: 46.4
attempt rate: 1e+14 1/s
tunnel current density: 1e-13 A/cm2
capacitance gain, wire 1 nm off centre: 2.03 %
end disturbance decay length: 1.595 nm
two decay lengths / gate length: 6.4 %
```
